# An undoped slab's Fermi level does not reproduce semiconductor electrode bias: a program that tests the result

```python
"""
Result under test: an undoped thin slab without gap states takes no charge when
its Fermi level mu moves inside the gap. A doped electrode instead obeys
 U = VT + sigma^2/(2 eps N) + sigma/CH   (lengths nm, charge e, potential V),
U: depletion bias from flat band, VT: kT/e, sigma: electrode charge per area,
eps: permittivity, N: donor density, CH: Helmholtz capacitance per area.
A charge sigma behind a thin slab restores the surface field of the electrode.
Tests use a self-consistent tight-binding slab and a nonlinear Poisson solver.
The solution has potential zero; mu is measured from the same zero.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

TEMP = 298.15
VT = sc.k * TEMP / sc.e                       # V, also kT in eV
EPS0 = sc.epsilon_0 / sc.e * 1e-9             # e/(V nm)
CH = 0.20 / sc.e * 1e-18                      # 20 uF/cm2 in e/(V nm2)
TO_UC = sc.e * 1e20                           # e/nm2 to uC/cm2

# ---------- tight-binding slab: two sites and two electrons per layer cell
HALF_GAP, HOP = 1.7, 0.6                      # eV
SPACING, AREA, EPS_BACK = 0.25, 0.125, 4.0    # nm, nm2, background permittivity
C_BACK = EPS_BACK * EPS0 * AREA / SPACING     # e/V between adjacent layers
C_FRONT = CH * AREA                           # e/V, front layer to solution
cosines = np.cos((np.arange(6) + 0.5) * np.pi / 6)
inplane = np.abs(2 * HOP * (cosines[:, None] + cosines[None, :])).ravel()
E_PAR, counts = np.unique(np.round(inplane, 9), return_counts=True)
WEIGHT = counts / counts.sum()


def hamiltonian(phi, e_par, front_shift=0.0):
    m = len(phi)
    mix = e_par * np.eye(m) - HOP * (np.eye(m, k=1) + np.eye(m, k=-1))
    h = np.block([[np.diag(HALF_GAP - phi), mix],
                  [mix, np.diag(-HALF_GAP - phi)]])
    h[0, 0] += front_shift
    return h


def electrons(phi, mu, front_shift=0.0):
    """Layer populations, their response to layer energies, band grand potential."""
    m = len(phi)
    pop, chi, omega = np.zeros(m), np.zeros((m, m)), 0.0
    for e_par, w in zip(E_PAR, WEIGHT):
        en, vec = np.linalg.eigh(hamiltonian(phi, e_par, front_shift))
        f = expit((mu - en) / VT)
        v = vec.reshape(2, m, 2 * m)
        pop += 2 * w * ((v ** 2).sum(axis=0) @ f)
        pair = (v[0][:, :, None] * v[0][:, None, :]
                + v[1][:, :, None] * v[1][:, None, :]).reshape(m, -1)
        de = en[:, None] - en[None, :]
        far = np.abs(de) > 1e-6
        ratio = np.where(far, (f[:, None] - f[None, :]) / np.where(far, de, 1.0),
                         -(f * (1 - f))[:, None] / VT)
        chi += 2 * w * (pair * ratio.ravel()) @ pair.T
        omega -= 2 * w * VT * np.logaddexp(0, (mu - en) / VT).sum()
    return pop, chi, omega


def relax(layers, mu, donor=0.0, plate=0.0, start=None, front_shift=0.0):
    """Self-consistent slab; plate is the positive charge behind the last layer."""
    stiff = C_BACK * (2 * np.eye(layers) - np.eye(layers, k=1)
                      - np.eye(layers, k=-1))
    stiff[0, 0] = C_BACK + C_FRONT
    stiff[-1, -1] = C_BACK
    fixed = np.full(layers, 2.0 + donor)
    fixed[-1] += plate
    phi = np.zeros(layers) if start is None else start.copy()
    pop, chi, omega = electrons(phi, mu, front_shift)
    res = stiff @ phi - fixed + pop
    for _ in range(80):
        if np.max(np.abs(res)) < 1e-12:
            break
        step = np.linalg.solve(stiff - chi, -res)
        step *= min(1.0, 0.3 / np.max(np.abs(step)))
        while True:
            trial = phi + step
            new = electrons(trial, mu, front_shift)
            new_res = stiff @ trial - fixed + new[0]
            if (np.linalg.norm(new_res) < np.linalg.norm(res)
                    or np.max(np.abs(step)) < 1e-9):
                break
            step *= 0.5
        phi, res = trial, new_res
        pop, chi, omega = new
    assert np.max(np.abs(res)) < 1e-11, "slab did not converge"
    charge = layers * (2.0 + donor) - pop.sum()
    energy = omega + phi @ fixed - 0.5 * phi @ stiff @ phi
    return {"phi": phi, "pop": pop, "charge": charge, "omega": energy}


THIN = 8
edge = min(np.min(np.abs(np.linalg.eigvalsh(hamiltonian(np.zeros(THIN), e))))
           for e in E_PAR)
gap_low, gap_high = relax(THIN, -1.0), relax(THIN, 1.0)
assert max(abs(gap_low["charge"]), abs(gap_high["charge"])) < 1e-8
assert np.max(np.abs(gap_low["pop"] - gap_high["pop"])) < 1e-8
tail_a, tail_b = relax(THIN, 1.2), relax(THIN, 1.3)
tail_slope = np.log(tail_b["charge"] / tail_a["charge"]) * VT / 0.1
assert abs(tail_slope - 1) < 0.01
above, below = relax(THIN, 2.0), relax(THIN, -2.0)
assert above["charge"] < -1e-3 and below["charge"] > 1e-3

# energy difference of two surface structures at several Fermi levels
SHIFT = 0.5
difference = {}
for level, plain in ((-1.0, gap_low), (1.0, gap_high), (2.0, above)):
    difference[level] = relax(THIN, level, front_shift=SHIFT)["omega"] - plain["omega"]
change_gap = difference[1.0] - difference[-1.0]
change_band = difference[2.0] - difference[-1.0]
assert abs(change_gap) < 1e-7 and abs(change_band) > 1e-4

# permittivity from an undoped slab, then prediction for a doped thick one
probe = relax(16, 0.0, plate=0.005)
layer_drop = (probe["phi"][10] - probe["phi"][5]) / 5
C_LAYER = 0.005 / layer_drop
eps_tb = C_LAYER * SPACING / (EPS0 * AREA)
THICK, N_TB = 40, 0.02                        # layers, nm^-3
donor_layer = N_TB * AREA * SPACING
mu_flat = brentq(lambda mu: electrons(np.zeros(THICK), mu)[0][15:25].mean()
                 - 2 - donor_layer, 1.0, 1.7, xtol=1e-8)
doped, predicted = {}, {}
for bias in (0.5, 1.0):
    width = np.sqrt(2 * C_LAYER * bias / donor_layer)
    guess = bias * (1 - np.clip(1 - np.arange(THICK) / width, 0, None) ** 2)
    doped[bias] = relax(THICK, mu_flat - bias, donor_layer, start=guess)
    # charge sheets start half a layer inside the uniform-donor continuum
    qa = 1 / (2 * C_LAYER * donor_layer)
    qb = 1 / C_FRONT - 1 / (2 * C_LAYER)
    predicted[bias] = (-qb + np.sqrt(qb**2 + 4 * qa * (bias - VT))) / (2 * qa)
    assert abs(doped[bias]["charge"] / predicted[bias] - 1) < 0.04

# thin undoped slab with and without the missing charge, at the electrode's mu
mu_bias = mu_flat - 1.0
bare = relax(THIN, mu_bias)
backed = relax(THIN, mu_bias, plate=doped[1.0]["charge"])
front_thick = 2 - doped[1.0]["pop"][0]
front_backed = 2 - backed["pop"][0]
front_bare = 2 - bare["pop"][0]
assert abs(backed["charge"] - doped[1.0]["charge"]) < 1e-5 or \
    abs(2 * THIN - backed["pop"].sum()) < 1e-5
assert abs(front_backed / front_thick - 1) < 0.12
assert abs(front_bare) < 1e-6 * max(1.0, abs(front_thick))

# ---------- continuum electrode with rough ZnO values
EPS_R, GAP, M_E, M_H = 8.5, 3.4, 0.25, 0.6
N_D, BIAS, L_SLAB = 1e-4, 1.0, 2.0            # nm^-3, V, nm
EPS = EPS_R * EPS0


def poisson(bias, length, points):
    """Finite volumes, mobile electrons and donors, Helmholtz layer in front."""
    h = length / (points - 1)
    volume = np.full(points, h)
    volume[[0, -1]] = h / 2
    link = EPS / h
    diagonal = np.full(points, 2 * link)
    diagonal[0], diagonal[-1] = link + CH, link
    phi = np.full(points, bias)
    for _ in range(500):
        n = N_D * np.exp((phi - bias) / VT)
        res = diagonal * phi - volume * (N_D - n)
        res[:-1] -= link * phi[1:]
        res[1:] -= link * phi[:-1]
        band = np.zeros((3, points))
        band[0, 1:] = band[2, :-1] = -link
        band[1] = diagonal + volume * n / VT
        step = solve_banded((1, 1), band, -res)
        phi = phi + step
        if np.max(np.abs(step)) < 1e-9:
            return phi, CH * phi[0]
    raise AssertionError("Poisson solver did not converge")


phi_real, sigma_num = poisson(BIAS, 300.0, 1501)
sigma = EPS * N_D * (-1 / CH + np.sqrt(1 / CH**2 + 2 * (BIAS - VT) / (EPS * N_D)))
assert abs(sigma_num / sigma - 1) < 2e-3
width = sigma / N_D
field = sigma / EPS                           # V/nm
cap_num = (poisson(BIAS + 0.01, 300.0, 1501)[1]
           - poisson(BIAS - 0.01, 300.0, 1501)[1]) / 0.02
cap = 1 / (width / EPS + 1 / CH)
assert abs(cap_num / cap - 1) < 3e-3
slice_num = phi_real[10] - phi_real[0]
slice_drop = field * L_SLAB - N_D * L_SLAB**2 / (2 * EPS)
assert abs(slice_num / slice_drop - 1) < 3e-3
phi_thin, sigma_thin = poisson(BIAS, L_SLAB, 201)
drop_thin = phi_thin[-1] - phi_thin[0]
assert abs(sigma_thin / (N_D * L_SLAB) - 1) < 1e-3
assert abs(drop_thin / (N_D * L_SLAB**2 / (2 * EPS)) - 1) < 1e-3

# ---------- size of neglected effects
def band_density(mass):
    return 2 * (mass * sc.m_e * sc.k * TEMP
                / (2 * np.pi * sc.hbar**2)) ** 1.5 * 1e-27


N_C = band_density(M_E)
below_edge = VT * np.log(N_C / N_D)
bending = BIAS - sigma / CH
hole_distance = GAP - below_edge - bending
undoped_charge = N_C * L_SLAB * np.exp(-(below_edge + BIAS) / VT)
DONOR_DEPTH = 0.05
quadratic = 2 * N_D * np.exp(DONOR_DEPTH / VT) / N_C
ionised = (-1 + np.sqrt(1 + 4 * quadratic)) / (2 * quadratic)
neutral_ratio = (1 - ionised) / ionised
offset = VT * quad(lambda y: 1 - 1 / (1 + neutral_ratio * np.exp(-y))
                   + ionised * np.exp(-y), 0, bending / VT)[0]
diffuse = 2 * VT * np.arcsinh(sigma / np.sqrt(
    8 * 78 * EPS0 * VT * 0.1 * sc.N_A * 1e-24))
e00 = sc.hbar / 2 * np.sqrt(N_D * 1e27 / (M_E * sc.m_e * EPS_R * sc.epsilon_0))
m_red = M_E * M_H / (M_E + M_H) * sc.m_e
zener = 4 * np.sqrt(2 * m_red) * (GAP * sc.e) ** 1.5 / (
    3 * sc.hbar * sc.e * field * 1e9)
confinement = (sc.hbar * np.pi / (L_SLAB * 1e-9)) ** 2 / (2 * m_red) / sc.e
assert N_D / N_C < 0.1 and e00 < VT and zener > 50
assert hole_distance > 10 * VT and bending < GAP

print("MODEL SLAB (tight binding, not ZnO)")
print(f"temperature {TEMP:.2f} K; kT {VT*1000:.2f} meV")
print(f"half gap {HALF_GAP} eV; hopping {HOP} eV; background eps {EPS_BACK}")
print(f"layer spacing {SPACING} nm; cell area {AREA} nm2")
print(f"thin slab {THIN} layers = {THIN*SPACING:.1f} nm; band edges +-{edge:.3f} eV")
for name, item in (("-1.0", gap_low), ("+1.0", gap_high),
                   ("-2.0", below), ("+2.0", above)):
    print(f"charge at mu {name} eV: {item['charge']:.3e} e/cell")
print(f"Helmholtz drop at mu +2.0 eV: {above['phi'][0]:.3f} V")
print(f"thermal exponent slope times kT: {tail_slope:.4f}")
print(f"front-site shift defining second structure: {SHIFT} eV")
print(f"energy-difference change, mu -1 to +1 eV: {change_gap*1000:.2e} meV")
print(f"energy-difference change, mu -1 to +2 eV: {change_band*1000:.2f} meV")
print(f"measured slab permittivity: {eps_tb:.3f}")
print(f"thick electrode {THICK*SPACING:.1f} nm; donors {N_TB*1e21:.1e} cm^-3")
print(f"flat-band mu: {mu_flat:.3f} eV")
for bias in doped:
    print(f"doped charge at {bias} V: computed {doped[bias]['charge']:.5f},"
          f" law {predicted[bias]:.5f} e/cell")
print(f"front-layer charge, thick biased: {front_thick:.5f} e/cell")
print(f"front-layer charge, thin with back charge: {front_backed:.5f} e/cell")
print(f"front-layer charge, thin bare: {front_bare:.2e} e/cell")
print("ZnO ELECTRODE (rough typical parameters)")
print(f"gap {GAP} eV; eps {EPS_R}; masses {M_E}, {M_H} m_e")
print(f"donors {N_D*1e21:.1e} cm^-3; bias {BIAS} V; slab {L_SLAB} nm")
print(f"Helmholtz capacitance {CH*TO_UC:.1f} uF/cm2")
print(f"charge: law {sigma*TO_UC:.4f}, Poisson {sigma_num*TO_UC:.4f} uC/cm2")
print(f"charge number density {sigma:.5f} e/nm2")
print(f"depletion width {width:.1f} nm; surface field {field*10:.3f} MV/cm")
print(f"space-charge drop {bending:.4f} V; Helmholtz drop {sigma/CH*1000:.2f} mV")
print(f"capacitance: law {cap*TO_UC:.4f}, Poisson {cap_num*TO_UC:.4f} uF/cm2")
print(f"drop in outer 2 nm {slice_num*1000:.1f} mV; L/W {100*L_SLAB/width:.2f} %")
print(f"doped thin slab: charge {sigma_thin*TO_UC:.5f} uC/cm2,"
      f" drop {drop_thin*1000:.3f} mV")
print(f"undoped thin slab, size of its negative charge, bulk-band upper estimate: {undoped_charge*TO_UC:.1e} uC/cm2")
print(f"one donor in 1 nm2 x 2 nm means {1/L_SLAB*1e21:.1e} cm^-3")
print("NEGLECTED EFFECTS")
print(f"surface states holding all the charge: {sigma*1e14:.2e} cm^-2")
print(f"diffuse-layer drop, 0.1 M 1:1 salt, water eps 78: {diffuse*1000:.2f} mV")
print(f"donor depth {DONOR_DEPTH} eV: bulk ionised fraction {ionised:.3f}")
print(f"resulting bias offset change: {(offset-VT)*1000:.2f} mV")
print(f"degeneracy n/Nc {N_D/N_C:.4f}; bulk Ec-mu {below_edge:.4f} eV")
print(f"surface mu-Ev {hole_distance:.3f} eV (inversion remote)")
print(f"barrier tunnelling energy E00 {e00*1000:.2f} meV")
print(f"interband tunnelling has no final states (bending < gap); exponent for a uniform field across the full gap, not applicable here: {zener:.0f}")
print(f"band bending/gap {bending/GAP:.3f} (impact ionisation needs >= 1)")
print(f"width ratio for eps 8.8 against 7.8: {np.sqrt(8.8/7.8):.3f}")
print(f"hard-wall gap widening of 2 nm slab: {confinement:.3f} eV")
print(f"mean donor spacing {N_D**(-1/3):.1f} nm")
print("all tests passed")
```

Printed output:

```
MODEL SLAB (tight binding, not ZnO)
temperature 298.15 K; kT 25.69 meV
half gap 1.7 eV; hopping 0.6 eV; background eps 4.0
layer spacing 0.25 nm; cell area 0.125 nm2
thin slab 8 layers = 2.0 nm; band edges +-1.700 eV
charge at mu -1.0 eV: 3.002e-12 e/cell
charge at mu +1.0 eV: -3.006e-12 e/cell
charge at mu -2.0 eV: 4.893e-02 e/cell
charge at mu +2.0 eV: -4.893e-02 e/cell
Helmholtz drop at mu +2.0 eV: -0.314 V
thermal exponent slope times kT: 0.9999
front-site shift defining second structure: 0.5 eV
energy-difference change, mu -1 to +1 eV: 5.51e-10 meV
energy-difference change, mu -1 to +2 eV: 6.27 meV
measured slab permittivity: 5.371
thick electrode 10.0 nm; donors 2.0e+19 cm^-3
flat-band mu: 1.546 eV
doped charge at 0.5 V: computed 0.00909, law 0.00910 e/cell
doped charge at 1.0 V: computed 0.01316, law 0.01316 e/cell
front-layer charge, thick biased: 0.00314 e/cell
front-layer charge, thin with back charge: 0.00331 e/cell
front-layer charge, thin bare: 0.00e+00 e/cell
ZnO ELECTRODE (rough typical parameters)
gap 3.4 eV; eps 8.5; masses 0.25, 0.6 m_e
donors 1.0e+17 cm^-3; bias 1.0 V; slab 2.0 nm
Helmholtz capacitance 20.0 uF/cm2
charge: law 0.1527, Poisson 0.1527 uC/cm2
charge number density 0.00953 e/nm2
depletion width 95.3 nm; surface field 0.203 MV/cm
space-charge drop 0.9924 V; Helmholtz drop 7.63 mV
capacitance: law 0.0787, Poisson 0.0787 uF/cm2
drop in outer 2 nm 40.1 mV; L/W 2.10 %
doped thin slab: charge 0.00320 uC/cm2, drop 0.426 mV
undoped thin slab, size of its negative charge, bulk-band upper estimate: 4.0e-20 uC/cm2
one donor in 1 nm2 x 2 nm means 5.0e+20 cm^-3
NEGLECTED EFFECTS
surface states holding all the charge: 9.53e+11 cm^-2
diffuse-layer drop, 0.1 M 1:1 salt, water eps 78: 2.12 mV
donor depth 0.05 eV: bulk ionised fraction 0.748
resulting bias offset change: 0.99 mV
degeneracy n/Nc 0.0322; bulk Ec-mu 0.0883 eV
surface mu-Ev 2.319 eV (inversion remote)
barrier tunnelling energy E00 4.03 meV
interband tunnelling has no final states (bending < gap); exponent for a uniform field across the full gap, not applicable here: 887
band bending/gap 0.292 (impact ionisation needs >= 1)
width ratio for eps 8.8 against 7.8: 1.062
hard-wall gap widening of 2 nm slab: 0.533 eV
mean donor spacing 21.5 nm
all tests passed
```
